# Antisymmetric Stretch of a Bent Si–O–Si Molecule and Its Angle Dependence: test program

```python
"""Antisymmetric stretch of a free bent Si-O-Si molecule.

Result under test: omega^2 = k * (1/M + (1 - cos(theta))/m), k = f - f'.
M: mass of each silicon; m: oxygen mass; theta: equilibrium angle at oxygen;
f: bond-stretching constant; f': stretch-stretch coupling constant.
The independent side is a finite-difference Cartesian Hessian of a valence
energy, diagonalized in all nine coordinates. Hartree atomic units inside.
"""
import numpy as np
from scipy import constants as const

U = const.physical_constants["atomic mass constant"][0] / const.m_e
CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
M_SI, M_O16, M_O18 = 28 * U, 16 * U, 18 * U
F, FC, R0, BEND, CROSS = 0.32, 0.02, 3.0, 0.05, 0.01
K = F - FC


def internal(x):
    si1, ox, si2 = x.reshape(3, 3)
    d1, d2 = si1 - ox, si2 - ox
    angle = np.arctan2(np.linalg.norm(np.cross(d1, d2)), d1 @ d2)
    return np.linalg.norm(d1), np.linalg.norm(d2), angle


def diagonalized(deg, M=M_SI, m=M_O16, f=F, fc=FC, r0=R0,
                 bend=BEND, cross=CROSS):
    """Frequency, Cartesian pattern and oxygen kinetic share of odd mode."""
    theta = np.radians(deg)
    s, c = np.sin(theta / 2), np.cos(theta / 2)
    x0 = r0 * np.array([-s, -c, 0, 0, 0, 0, s, -c, 0])

    def energy(x):
        r1, r2, angle = internal(x)
        a, b, t = r1 - r0, r2 - r0, angle - theta
        return (0.5 * f * (a * a + b * b) + fc * a * b
                + 0.5 * bend * t * t + cross * (a + b) * t)

    step = 2e-4
    shifts = step * np.eye(9)
    hess = np.zeros((9, 9))
    for i in range(9):
        for j in range(i + 1):
            p, q = shifts[i], shifts[j]
            value = (energy(x0 + p + q) - energy(x0 + p - q)
                     - energy(x0 - p + q) + energy(x0 - p - q))
            hess[i, j] = hess[j, i] = value / (4 * step**2)
    root_mass = np.sqrt(np.repeat([M, m, M], 3))
    vals, vecs = np.linalg.eigh(hess / np.outer(root_mass, root_mass))
    # The mirror exchanges the silicon atoms and reverses x.
    swap = np.array([[0, 0, 1], [0, 1, 0], [1, 0, 0]])
    mirror = np.kron(swap, np.diag([-1, 1, 1]))
    odd = [n for n in range(9) if vals[n] > 1e-4 * vals[-1]
           and vecs[:, n] @ mirror @ vecs[:, n] < -0.99]
    assert len(odd) == 1, "exactly one odd vibration expected"
    v = vecs[:, odd[0]]
    return (np.sqrt(vals[odd[0]]), (v / root_mass).reshape(3, 3),
            np.sum(v[3:6]**2))


def formula(deg, M=M_SI, m=M_O16, k=K):
    return np.sqrt(k * (1 / M + (1 - np.cos(np.radians(deg))) / m))


# Frequency over a wide range of angles; finite-difference error is small.
worst = 0.0
for deg in (75, 100, 120, 140, 160, 175):
    worst = max(worst, abs(diagonalized(deg)[0] / formula(deg) - 1))
# At the linear geometry a linear angle coupling is not smooth, so it is zero.
w_linear = diagonalized(180, cross=0.0)[0]
worst = max(worst, abs(w_linear / formula(180) - 1))
assert worst < 1e-6

# Bending, stretch-bend coupling and bond length must not matter.
THETA = 160.0
w16, pattern, share = diagonalized(THETA)
w_altered = diagonalized(THETA, r0=3.5, bend=0.10, cross=-0.02)[0]
assert abs(w_altered / w16 - 1) < 1e-6
# The stretch-stretch coupling must enter through the difference f - f'.
w_coupled = diagonalized(THETA, fc=-0.04)[0]
assert abs(w_coupled / formula(THETA, k=F + 0.04) - 1) < 1e-6

# Mode shape: silicon along its bond, oxygen parallel to the Si-Si line.
half = np.radians(THETA / 2)
s, c = np.sin(half), np.cos(half)
expected = -M_O16 / (2 * M_SI * s) * np.array([s, -c, 0])
assert np.allclose(pattern[2] / pattern[1, 0], expected, atol=1e-5)
assert np.allclose(pattern[1, 1:] / pattern[1, 0], 0, atol=1e-5)
amp_ratio = np.linalg.norm(pattern[2]) / np.linalg.norm(pattern[1])
share_formula = (2 * s**2 / M_O16) / (1 / M_SI + 2 * s**2 / M_O16)
assert abs(share - share_formula) < 1e-6

# Slope with angle, from diagonalizations at neighbouring angles.
slope_num = (diagonalized(THETA + 0.5)[0] - diagonalized(THETA - 0.5)[0])
slope = K * np.sin(2 * half) / (2 * M_O16 * w16) * np.radians(1)
assert abs(slope_num / slope - 1) < 1e-3

# Near-linear expansion; the next order is relatively of order delta^2.
delta = np.radians(5)
drop_num = 1 - diagonalized(175)[0] / w_linear
drop = M_SI * delta**2 / (4 * (M_O16 + 2 * M_SI))
assert abs(drop_num / drop - 1) < 0.01

# Very heavy silicon must give omega = sin(theta/2) * sqrt(2k/m).
for deg in (120, 160):
    heavy = diagonalized(deg, M=1e8 * U)[0]
    fixed = np.sin(np.radians(deg / 2)) * np.sqrt(2 * K / M_O16)
    assert abs(heavy / fixed - 1) < 1e-6


# Isotope relation applied to diagonalized frequencies.
def one_minus_cos(w_light, w_heavy):
    ratio = (w_heavy / w_light)**2
    return (1 - ratio) / (M_SI * (ratio / M_O16 - 1 / M_O18))


w18 = diagonalized(THETA, m=M_O18)[0]
x_true = one_minus_cos(w16, w18)
angle_back = np.degrees(np.arccos(1 - x_true))
assert abs(angle_back - THETA) < 0.01
x_up = one_minus_cos(w16, w18 + 1 / CM)
x_down = one_minus_cos(w16, w18 - 1 / CM)
angle_up = np.degrees(np.arccos(1 - x_up))
assert x_down > 2  # no real bond angle exists for this misreading

print(f"f  = {F:.2f} hartree/bohr^2")
print(f"f' = {FC:.2f} hartree/bohr^2")
print(f"k = f - f' = {K:.2f} hartree/bohr^2")
print(f"bond length = {R0:.1f} bohr")
print(f"bending constant = {BEND:.2f} hartree/rad^2")
print(f"stretch-bend coupling = {CROSS:.2f} hartree/(bohr rad)")
print(f"silicon mass: {M_SI/U:.0f} u = {M_SI:.1f} electron masses")
print(f"oxygen mass: {M_O16/U:.0f} u = {M_O16:.1f} electron masses")
print(f"heavy oxygen mass: {M_O18/U:.0f} u = {M_O18:.1f} electron masses")
print(f"example angle = {THETA:.0f} degrees")
print(f"1 - cos(theta) = {1-np.cos(2*half):.5f}")
print(f"1/M = {1/M_SI:.5e} per electron mass")
print(f"(1-cos(theta))/m = {(1-np.cos(2*half))/M_O16:.5e} per electron mass")
print(f"omega^2, formula = {formula(THETA)**2:.5e} hartree^2 (hbar=1)")
print(f"omega, formula = {formula(THETA):.6e} hartree (hbar=1)")
print(f"omega, diagonalized = {w16:.6e} hartree (hbar=1)")
print(f"wavenumber, formula = {formula(THETA)*CM:.2f} cm^-1")
print(f"largest relative frequency error, all angles = {worst:.1e}")
print("angle (deg) | finite M (cm^-1) | fixed silicon (cm^-1)")
for deg in (100, 120, 140, 160, 180):
    fixed = np.sin(np.radians(deg / 2)) * np.sqrt(2 * K / M_O16)
    print(f"{deg:4d} | {formula(deg)*CM:8.2f} | {fixed*CM:8.2f}")
print(f"silicon/oxygen amplitude ratio = {amp_ratio:.4f}")
print(f"oxygen share of kinetic energy = {share:.4f}")
print(f"slope at example angle = {slope*CM:.3f} cm^-1 per degree")
print(f"relative drop, 180 to 175 deg, diagonalized = {drop_num:.4e}")
print(f"relative drop, 180 to 175 deg, expansion = {drop:.4e}")
print(f"heavy-oxygen wavenumber = {w18*CM:.2f} cm^-1")
print(f"isotope shift = {(w16-w18)*CM:.2f} cm^-1")
print(f"squared isotope frequency ratio R = {(w18/w16)**2:.6f}")
print(f"angle recovered from isotope ratio = {angle_back:.2f} degrees")
print(f"heavy line read 1 cm^-1 high: angle = {angle_up:.1f} degrees")
print(f"heavy line read 1 cm^-1 low: 1-cos(theta) = {x_down:.3f} (>2)")
print("PASS")
```

Running it gives:

```
f  = 0.32 hartree/bohr^2
f' = 0.02 hartree/bohr^2
k = f - f' = 0.30 hartree/bohr^2
bond length = 3.0 bohr
bending constant = 0.05 hartree/rad^2
stretch-bend coupling = 0.01 hartree/(bohr rad)
silicon mass: 28 u = 51040.9 electron masses
oxygen mass: 16 u = 29166.2 electron masses
heavy oxygen mass: 18 u = 32812.0 electron masses
example angle = 160 degrees
1 - cos(theta) = 1.93969
1/M = 1.95921e-05 per electron mass
(1-cos(theta))/m = 6.65048e-05 per electron mass
omega^2, formula = 2.58291e-05 hartree^2 (hbar=1)
omega, formula = 5.082231e-03 hartree (hbar=1)
omega, diagonalized = 5.082231e-03 hartree (hbar=1)
wavenumber, formula = 1115.42 cm^-1
largest relative frequency error, all angles = 2.5e-09
angle (deg) | finite M (cm^-1) | fixed silicon (cm^-1)
 100 |   929.85 |   762.56
 120 |  1013.07 |   862.09
 140 |  1076.16 |   935.42
 160 |  1115.42 |   980.33
 180 |  1128.74 |   995.45
silicon/oxygen amplitude ratio = 0.2901
oxygen share of kinetic energy = 0.7724
slope at example angle = 1.326 cm^-1 per degree
relative drop, 180 to 175 deg, diagonalized = 7.4019e-04
relative drop, 180 to 175 deg, expansion = 7.4039e-04
heavy-oxygen wavenumber = 1066.48 cm^-1
isotope shift = 48.94 cm^-1
squared isotope frequency ratio R = 0.914173
angle recovered from isotope ratio = 160.00 degrees
heavy line read 1 cm^-1 high: angle = 141.3 degrees
heavy line read 1 cm^-1 low: 1-cos(theta) = 2.122 (>2)
PASS
```
